REFLECTANCE OF A BOTTOM COATING WITH LINEARLY GRADED EXTINCTION: AN INVERSE PROBLEM

1. Model and conventions

A plane wave of vacuum wavelength λ = 193 nm (ArF) falls at normal incidence from a resist onto an organic bottom coating. All media are model media: linear, isotropic, nonmagnetic and uniform along the wafer. Write q = 2π/λ. Fields vary as exp(−iωt), so an absorbing medium has a complex index N with a positive imaginary part, the extinction. Depth z is counted downward from the top of the coating, and a prime means d/dz.

There are three regions.

• Resist, z < 0: semi-infinite and lossless, with an assumed real index n = 1.70.

• Coating, 0 ≤ z ≤ d: N(z) = m + igz. The real part m = n + δ is constant, and δ is its mismatch to the resist. The extinction rises from zero with slope g and reaches κ = gd at the bottom, where the index is N_d = m + iκ. We take 0 < κ < m.

• Backing, z > d: uniform and semi-infinite, with index N_s. In the samples below it continues the last value of the coating, N_s = N_d.

The amplitude r is the ratio of reflected to incident electric field at z = 0. The reflectance back into the resist is R = |r|².

2. Data and problem

Four coatings share the same unknown κ and δ and differ in thickness, so their slopes g = κ/d differ. The readings are made for this exercise and rounded to three figures; ppm means parts per million.

Sample | d (nm) | R (ppm)
1 | 200 | 34.5
2 | 300 | 10.7
3 | 400 | 4.80
4 | 600 | 1.09

Each reading has an independent error of relative standard deviation η = 2 %. The values of λ, n and d are taken as free of error until section 8.

(a) Find the reflectance that an index-matched coating approaches when its ramp is slow and the light is absorbed in it.
(b) Infer κ and δ from the readings.
(c) Carry the errors of the readings through to κ, δ and the limit found in (a).
(d) Decide whether a coating as thick as sample 1 reaches that limit on a reflecting backing.

3. The slow ramp and its limit

The electric field obeys

E″ + q²N²E = 0,  (1)

with E and E′ continuous. Define the admittance u = E′/(iqE), which is continuous too and equals N for a downward wave in a uniform medium. Differentiate u and use (1):

u′ = iq(N² − u²).  (2)

In the resist E = exp(iqnz) + r exp(−iqnz), so u(0) = n(1 − r)/(1 + r), or

r = [n − u(0)]/[n + u(0)].  (3)

The backing carries a downward wave and no upward one, so u(d) = N_s. The forward problem is to carry u from z = d to z = 0.

On the ramp take N as the variable, with d/dz = ig d/dN. With the dimensionless slope s = g/q = λg/(2π), equation (2) becomes

s du/dN = N² − u².  (4)

For s ≪ |N|² seek a solution that follows the local index, u = N + su₁ + s²u₂ + s³u₃ + … . Equal powers of s give

1 = −2Nu₁,
du₁/dN = −2Nu₂ − u₁²,
du₂/dN = −2Nu₃ − 2u₁u₂.

Solve these in turn and call the sum through third order U:

U(N) = N − s/(2N) − 3s²/(8N³) − 3s³/(4N⁵).  (5)

This solution contains no free constant and so takes no account of the backing. Section 4 shows that the backing enters through a term damped by exp(−qκd). Drop that term for now, so that u(0) = U(m).

Matched coating, δ = 0. Define

ρ = s/(4n²) = λg/(8πn²).  (6)

Then U(n)/n = 1 − 2ρ − 6ρ² − 48ρ³, and (3) gives

r = ρ + 4ρ² + 31ρ³ + … .  (7)

The leading term answers (a):

R∞ = ρ² = [λg/(8πn²)]².  (8)

The condition ρ ≪ 1 says that the extinction gained over one wavelength in the resist, gλ/n, is small against 8πn.

Origin of the reflection. For a general slowly varying profile the first correction drawn from (2) is u = N + iN′/(2qN), which depends on the local index and the local slope. At z = 0 the index of the matched coating is continuous, but its slope jumps from 0 to ig. Hence r = −iN′(0+)/(4qn²) = ρ to first order: the kink at the start of the ramp sets the reflectance. The jump in slope is imaginary, so the amplitude is real and positive. To this order the ramp reflects like a lossless medium of index n − λg/(4πn).

Mismatched coating. To first order in ρ and δ/n, equations (3) and (5) give

r = κx − δ/(2n),  with x = λ/(8πn²d).  (9)

The kink term ρ = κx falls as 1/d, while the term of the index step does not depend on d. A thickness series therefore separates them: plotted against x, the amplitude is a straight line of slope κ and intercept −δ/(2n).

4. The echo from the bottom

Backing of the samples. For N_s = N_d the index is continuous at z = d, but the slope jumps back to zero. This is a second kink. Put u = U + v. The condition u(d) = N_d requires v(d) = s/(2N_d) to first order in s. Since |v| ≪ |N|, linearise (2):

v′ = −2iqUv,  so v(0) = v(d) exp(2iq∫U dz),

with the integral taken from 0 to d. Keep the first two terms of (5). The term N contributes 2iqmd − qκd to the exponent. The term −s/(2N) contributes −∫dN/N = −ln(N_d/m). Thus

v(0) = [sm/(2N_d²)] exp(2iqmd − qκd).  (10)

The echo changes r by about −v(0)/(2n). Its modulus relative to ρ is (mn/|N_d|²) exp(−qκd), and its phase turns with thickness as 2qmd. The working model for the samples is

u(0) = U(m) + v(0),  (11)

inserted in (3).

Any backing. In the variable N, equation (1) reads s² d²E/dN² = N²E. With ζ = N²/(2s) its solution is E ∝ √N [I(1/4, ζ) + C K(1/4, ζ)], where I(ν, ζ) and K(ν, ζ) are the modified Bessel functions of order ν on their principal branches. Use u = (s/E) dE/dN and the derivative rules of these functions:

u = N [I(−3/4, ζ) − C K(3/4, ζ)]/[I(1/4, ζ) + C K(1/4, ζ)].  (12)

The condition u(d) = N_s fixes the constant, with ζ_d = N_d²/(2s):

C = [N_d I(−3/4, ζ_d) − N_s I(1/4, ζ_d)]/[N_d K(3/4, ζ_d) + N_s K(1/4, ζ_d)].  (13)

Equations (12) and (13) involve no expansion in s.

Since κ < m, Re ζ is positive throughout the coating. For large |ζ| the leading forms are I ≈ exp(ζ)/√(2πζ) and K ≈ √(π/(2ζ)) exp(−ζ). The part of (12) without C has the expansion (5). The part with C adds πC exp(−2ζ) to the local reflection amplitude (N − u)/(N + u). An index step at the bottom, with amplitude r_b = (N_d − N_s)/(N_d + N_s), therefore arrives at the top multiplied by exp[(N_d² − m²)/s] = exp(2iqmd − qκd). For a matched coating, to leading order in each contribution,

r ≈ ρ + r_b exp(2iqnd − qκd).  (14)

The premises of (8) can now be collected:

ρ ≪ 1,  |δ| ≪ 2nρ,  exp(−qκd) ≪ 1,  |r_b| exp(−qκd) ≪ ρ.  (15)

The last one gives "absorbed" its meaning: the echo has to be small against the kink amplitude, which is itself small. Let d grow at fixed κ with δ = 0. Then ρ falls as 1/d and the echo falls exponentially, so all four conditions come to hold and R/R∞ tends to 1.

5. First inversion: the straight line

Work with the amplitudes a_j = √R_j of the samples j = 1 to 4. From Δa/a = ΔR/(2R), their standard deviations are σ_j = ηa_j/2.

Each sample alone. If (8) applied as it stands, each reading would give the final extinction as κ_app = a/x, with a relative error η/2.

Sample | x | a | κ_app
1 | 0.01329 | 0.00587 | 0.442
2 | 0.00886 | 0.00327 | 0.369
3 | 0.00664 | 0.00219 | 0.330
4 | 0.00443 | 0.00104 | 0.236

The four values should agree. Instead the first is 1.88 times the last, against an error of 1 % on each. Equation (9) accounts for such a drift: for positive r it gives κ_app = κ − δ/(2nx), which falls with thickness if δ > 0.

The sign of r. A reflectance fixes |r| and leaves the sign in (9) open. Since κ > 0, r increases with x, so any negative amplitudes belong to the thickest samples. If two or more were negative, a would decrease with x between them, whereas it increases throughout the table. If sample 4 alone were negative, the slope between samples 4 and 3 would be 1.46, more than twice the slope 0.488 between samples 3 and 2, and the points would not lie on a line. So we take r = +a for all four.

Weighted fit. Put b = δ/(2n) and w_j = 1/σ_j², and minimise χ² = Σw_j(a_j − κx_j + b)². Define

W = Σw_j,  x̄ = Σw_j x_j/W,  ā = Σw_j a_j/W,  S = Σw_j(x_j − x̄)².

The condition ∂χ²/∂b = 0 makes the line pass through (x̄, ā). The condition ∂χ²/∂κ = 0 then gives its slope:

κ = Σw_j(x_j − x̄)a_j/S,  b = κx̄ − ā.  (16)

The readings yield κ = 0.526 and δ = 0.00440, with χ² = 18.4. Four readings and two parameters leave two degrees of freedom, so a correct model has an expected χ² of 2. The line leaves a much larger value. We keep its result as a starting point and restore the terms that (9) omits.

6. Second inversion: curvature and echo included

Let f_j(κ, δ) be the modulus |r| of sample j computed from (3) and (11). Collect the parameters in the column p = (κ, δ). Let J be the 4 × 2 matrix of derivatives of the f_j with respect to the parameters; each entry follows from ∂|r|/∂p = |r| (∂R/∂p)/(2R). Let Λ be the diagonal matrix of the weights w_j.

Linearise f about the current p and minimise χ² = Σw_j(a_j − f_j)². The normal equations give the Gauss–Newton step

Δp = (JᵀΛJ)⁻¹ JᵀΛ (a − f).  (17)

Start from the result of the line and take two steps.

Stage | κ | δ | χ²
Straight line (16) | 0.5262 | 0.00440 | 18.4
After one step | 0.5012 | 0.00403 | 2.3
After two steps | 0.5011 | 0.00403 | 2.3

A third step would move each parameter by less than a hundredth of its standard deviation, which section 7 derives. The final χ² is consistent with two degrees of freedom, and no parameter has been added to reach it.

The line overestimates κ because the terms it omits are largest at large x, where they raise the amplitude. In sample 1 the second term of (7) is 2.7 % of ρ, and the modulus of the echo is 3.5 % of ρ. Both exceed the relative error of a measured amplitude.

Check of the working model. At the fitted parameters, the reflectances from (11) and from the Bessel solution (12) differ by at most 0.05 % over the four samples. This is less than a fifth of η.

7. Random errors

Take the line first, where the propagation can be written out. Treat the weights as fixed, which is correct to first order in η. By (16), errors Δa_j change the slope by

Δκ = Σw_j(x_j − x̄)Δa_j/S.

The errors are independent and w_jσ_j² = 1, so var κ = Σw_j(x_j − x̄)²/S² = 1/S. In the same way var ā = 1/W. The covariance of κ and ā is proportional to Σw_j(x_j − x̄), which vanishes by the definition of x̄. With b = κx̄ − ā and δ = 2nb it follows that

σ_κ = 1/√S,  σ_δ = 2n√(x̄²/S + 1/W),  γ = x̄/√(x̄² + S/W),  (18)

where γ is the correlation coefficient of κ and δ. The values are σ_κ = 0.0049, σ_δ = 0.000095 and γ = 0.947.

Raising reading j by one standard deviation shifts κ by (x_j − x̄)/(σ_jS):

Sample | shift of κ
1 | 0.0033
2 | 0.0026
3 | 0.0015
4 | -0.0021

The squares of these shifts add up to σ_κ². The thinnest coating contributes most. The thickest lies below x̄, so raising its reading lowers the slope.

The correlation is positive because kink and step enter (9) with opposite signs: a larger κ is compensated by a larger δ. If δ were known independently, a fit of κ alone would have the error 1/√(Σw_j x_j²) = σ_κ√(1 − γ²) = 0.0016. Not knowing the mismatch thus multiplies the error of κ by 3.1.

For the working model, (17) shows that errors Δa shift the parameters by (JᵀΛJ)⁻¹JᵀΛΔa, to first order. The covariance matrix of Δa is Λ⁻¹. That of the parameters is therefore

V = (JᵀΛJ)⁻¹ JᵀΛ Λ⁻¹ ΛJ (JᵀΛJ)⁻¹ = (JᵀΛJ)⁻¹.  (19)

When the rows of J are (x_j, −1/(2n)), this reduces to (18). With the derivatives of the working model it gives the answer to (b), with one standard deviation:

κ = 0.501 ± 0.005,  δ = 0.00403 ± 0.00010,  γ = 0.949.

The errors from (18) and (19) agree to better than a tenth. The line thus describes the propagation of errors well, although its own value of κ is too high by 5.0 standard deviations.

8. Errors common to all samples

Use the line (9). Multiplying all readings by one factor multiplies all a_j, and hence κ and b, by its square root. Multiplying all x_j by one factor divides κ by it and leaves b unchanged. Since x ∝ λ/(n²d) and δ = 2nb, small common errors in the values used give

Δκ/κ = ΔR/(2R) + Δd/d + 2Δn/n − Δλ/λ,
Δδ/δ = ΔR/(2R) + Δn/n.  (20)

None of these changes the χ² of the line, so its residuals cannot reveal them. In the product ρ = κx the errors of d, n and λ cancel. The inferred limit R∞ = ρ² therefore takes over a common relative error of the readings one to one and is free of the other three.

The model also presumes that the extinction starts from zero. A starting value k₀, at the same slope, replaces δ by δ + ik₀ in (9). This adds the imaginary amplitude −ik₀/(2n), so R rises by k₀²/(4n²) in every sample. The smallest reading, R₄, is affected most in relative terms. It shifts by one standard deviation at k₀ = 2n√(ηR₄) = 5.0 × 10⁻⁴. The inversion above presumes a k₀ small against this value.

9. The limit for the inferred coating

Take the thickness of sample 1, d = 200 nm. The inferred slope is g = κ/d = 0.00251 nm⁻¹, and (6) gives ρ = 0.00666. Since R∞ ∝ κ², its relative random error is 2σ_κ/κ. This completes (c):

R∞ = (44.3 ± 0.9) ppm.

With δ set to zero, the working model gives 49.9 ppm for this thickness. The higher terms of (7) multiply R∞ by (1 + 4ρ + 31ρ²)² = 1.057, and the echo of the second kink supplies the remaining factor 1.064.

The reading of sample 1 lies below R∞. There is no conflict, since (8) is the limit for a matched real index and is no lower bound once δ is free. By (9), step and kink cancel to first order at

δ₀ = 2nρ = λg/(4πn) = 0.0226.

The inferred mismatch is 18 % of δ₀ and cancels that share of the kink amplitude. At δ = δ₀ the working model leaves R = 0.078 ppm, less than a hundredth of the matched value.

10. The same coating on a reflecting backing

Keep the inferred κ, set δ = 0, and take a model backing with the assumed index N_s = 1 + 3i. The step at the bottom then has |r_b| = 0.587. At d = 200 nm the round trip multiplies the amplitude by exp(−qκd) = 0.0383. The echo in (14) has the modulus 0.0225, which is 3.4 times ρ, so the last condition of (15) is violated.

The Bessel solution (12) gives R = 705 ppm, or 16 times R∞. The answer to (d) is no: on this backing and at this thickness the echo outweighs the kink.

At fixed κ the echo drops to a tenth of the kink amplitude at the thickness that solves

|r_b| exp(−qκd) = λκ/(80πn²d),

which is d = 468 nm. At d = 2000 nm, on the same backing, (12) gives R/R∞ = 1.0054. There the amplitude follows (7), and the reflectance is set by the kink at the top.

11. Comparison with the generating values

The readings of section 2 were made from the working model with the assumed values κ = 0.5 and δ = 0.004, then shifted and rounded; the largest departure from the model is 2.0 %. The inversion recovers κ within 0.2 and δ within 0.3 of their standard deviations.